# Why electronic excitation destabilizes tetrahedral silicon: angular softening and bond compression: verification in Python

```python
"""
Result under test: in a nearest-neighbour sp3 tight-binding diamond crystal at
fixed volume, the transverse acoustic mode at X has the stiffness
    M omega^2 = K_ang(T) + 4 tau(T)/d,   tau = n [h(0) - h(T)]/d.
M: atomic mass, d: bond length, T: electron temperature, n: hopping exponent,
K_ang: free-energy curvature for bonds that turn at fixed hopping strength,
h: hopping energy per bond (negative), tau: net tension of a bond.
Energies are in eV, lengths in angstrom, stiffnesses in eV/angstrom^2.
The cell has 4 atoms; x is along [110], y along [1-10], z along [001].
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from scipy.special import expit

E_S, E_P = -6.5, 0.0
V_SS, V_SP, V_PPS, V_PPP = -1.8, 2.0, 3.0, -0.9
D0, N_HOP, M_REP, MASS_U = 2.35, 2.0, 4.0, 28.1
COLD = 0.02
N_EL, N_BOND, N_ATOM = 16, 8, 4
MESH, SMALL = (12, 12, 8), (6, 6, 4)
STEP = 0.02
ONSITE = np.tile([E_S, E_P, E_P, E_P], N_ATOM)
PATTERN = np.zeros((4, 3))
PATTERN[:, 0] = [1, 1, -1, -1]
REST = np.zeros((4, 3))


def cell_edges(d):
    a = 4 * d / np.sqrt(3)
    return np.array([a / np.sqrt(2), a / np.sqrt(2), a])


def bond_list(d):
    lx, ly, a = cell_edges(d)
    bonds = []
    for sign in (1, -1):
        for i, j in ((0, 1), (2, 3)):
            bonds.append((i, j, np.array([sign * lx / 2, 0, a / 4])))
        for i, j in ((1, 2), (3, 0)):
            bonds.append((i, j, np.array([0, sign * ly / 2, a / 4])))
    return bonds


def k_points(mesh, d, shift=0.5):
    """Half of the zone in z; time reversal supplies the other half."""
    nz = mesh[2] // 2 + (1 if shift == 0 else 0)
    axes = [(np.arange(m) + shift) / n
            for m, n in zip((mesh[0], mesh[1], nz), mesh)]
    grid = np.stack(np.meshgrid(*axes, indexing="ij"), -1).reshape(-1, 3)
    return 2 * np.pi * grid / cell_edges(d)


def hamiltonian(disp, d, kpts, fixed_strength=False):
    """Bloch matrices and the sum over bonds of (D0/r)^M_REP."""
    ham = np.zeros((len(kpts), 16, 16), complex)
    shape = 0.0
    for i, j, ref in bond_list(d):
        vec = ref + disp[j] - disp[i]
        r = np.linalg.norm(vec)
        u = vec / r
        if fixed_strength:
            r = d
        block = np.empty((4, 4))
        block[0, 0] = V_SS
        block[0, 1:] = V_SP * u
        block[1:, 0] = -V_SP * u
        block[1:, 1:] = V_PPP * np.eye(3) + (V_PPS - V_PPP) * np.outer(u, u)
        block *= (D0 / r) ** N_HOP
        phase = np.exp(1j * kpts @ ref)
        ham[:, 4*i:4*i+4, 4*j:4*j+4] += phase[:, None, None] * block
        shape += (D0 / r) ** M_REP
    ham = ham + ham.conj().transpose(0, 2, 1)
    ham[:, np.arange(16), np.arange(16)] += ONSITE
    return ham, shape


def levels(disp, d=D0, mesh=MESH, fixed_strength=False):
    ham, shape = hamiltonian(disp, d, k_points(mesh, d), fixed_strength)
    return np.linalg.eigvalsh(ham), shape


def chemical_potential(eps, kt):
    def excess(mu):
        return 2 * expit((mu - eps) / kt).sum() / len(eps) - N_EL
    return brentq(excess, eps.min() - 40 * kt, eps.max() + 40 * kt,
                  xtol=1e-12, rtol=1e-14)


def free_energy(data, kt):
    """Helmholtz free energy per cell, pair repulsion included."""
    eps, shape = data
    mu = chemical_potential(eps, kt)
    logs = np.logaddexp(0, (mu - eps) / kt).sum() / len(eps)
    return mu * N_EL - 2 * kt * logs + REP * shape


def internal_energy(data, kt):
    eps, shape = data
    mu = chemical_potential(eps, kt)
    return (2 * expit((mu - eps) / kt) * eps).sum() / len(eps) + REP * shape


def entropy(data, kt):
    return (internal_energy(data, kt) - free_energy(data, kt)) / kt


def mode_data(mesh=MESH, fixed_strength=False):
    return [levels(m * STEP * PATTERN, D0, mesh, fixed_strength)
            for m in (0, 1, 2)]


def curvature(data, kt):
    """Second derivative per atom; the s^4 error is extrapolated away."""
    f0, f1, f2 = [free_energy(x, kt) / N_ATOM for x in data]
    c1 = 2 * (f1 - f0) / STEP**2
    c2 = 2 * (f2 - f0) / (2 * STEP)**2
    return (4 * c1 - c2) / 3


def frequency_thz(k):
    """Negative sign marks an imaginary frequency."""
    k_si = k * const.e / 1e-20
    return np.sign(k) * np.sqrt(abs(k_si) / MASS_KG) / (2e12 * np.pi)


MASS_KG = MASS_U * const.atomic_mass

# Hopping energy of every level of the undistorted crystal
ham0, _ = hamiltonian(REST, D0, k_points(MESH, D0))
eps0, vec0 = np.linalg.eigh(ham0)
hop_level = eps0 - np.einsum("i,kin->kn", ONSITE, abs(vec0)**2)


def occupations(kt):
    return 2 * expit((chemical_potential(eps0, kt) - eps0) / kt)


def hop_per_bond(kt):
    return (occupations(kt) * hop_level).sum() / len(eps0) / N_BOND


def excited_per_atom(kt):
    return occupations(kt)[:, 8:].sum() / len(eps0) / N_ATOM


h_cold = hop_per_bond(COLD)
REP = -N_HOP * h_cold / M_REP      # makes the cold crystal free of tension


def tension(kt):
    return N_HOP * (h_cold - hop_per_bond(kt)) / D0


full = mode_data()
turned = mode_data(fixed_strength=True)

# Band gap on a mesh that holds the high-symmetry points
ham_g, _ = hamiltonian(REST, D0, k_points(MESH, D0, shift=0))
eps_g = np.linalg.eigvalsh(ham_g)
gap = eps_g[:, 8:].min() - eps_g[:, :8].max()
assert gap > 0.5
# All conduction levels are antibonding
assert hop_level[:, 8:].min() > 0

# Tension from uniform dilation against the hopping-energy formula
dd = 0.005
wide, tight = levels(REST, D0 + dd), levels(REST, D0 - dd)
worst_tension = worst_sum = 0.0
for kt in (COLD, 1.0, 2.0, 3.0):
    direct = (free_energy(wide, kt) - free_energy(tight, kt)) / (2*dd*N_BOND)
    worst_tension = max(worst_tension, abs(direct - tension(kt)))
    total = curvature(turned, kt) + 4 * direct / D0
    worst_sum = max(worst_sum, abs(curvature(full, kt) - total))
assert worst_tension < 2e-3        # third-order error of the difference
assert worst_sum < 4e-3            # the same error multiplied by 4/d

# Softening along the temperature scan
scan = [COLD, 0.5, 1.0, 1.5, 2.0, 2.5, 3.0]
k_full = np.array([curvature(full, t) for t in scan])
k_ang = np.array([curvature(turned, t) for t in scan])
assert k_full[0] > 0
assert np.all(np.diff(k_full) < 0)
assert np.all(np.diff(k_ang) < 0)

# Threshold of instability of the X mode and the two causes of its lost stiffness
kt_c = brentq(lambda t: curvature(full, t), 0.1, 6.0, xtol=1e-8)
ang_c = curvature(turned, kt_c)
ten_c = 4 * tension(kt_c) / D0
share_ang = (k_ang[0] - ang_c) / k_full[0]
share_ten = -ten_c / k_full[0]
assert ang_c > 0 and ten_c < 0
assert abs(share_ang + share_ten - 1) < 5e-3

# k-mesh convergence
coarse = mode_data((8, 8, 6))
mesh_error = max(abs(curvature(coarse, t) - curvature(full, t))
                 for t in (COLD, kt_c))
assert mesh_error < 0.03

# Fourth-moment law in the limit of very hot electrons
kt_hot = 40.0
a_mix = V_SP * (V_PPS - V_SS)
b_mix = V_SP**2 + V_PPS**2 - V_PPP**2
law = 4 / 3 * (a_mix**2 + b_mix**2 / 3) / (D0**2 * kt_hot**3)
hot_ratio = curvature(turned, kt_hot) / law
assert abs(hot_ratio - 1) < 0.03   # next order is (band width/kT)^2

# Constant entropy gives the same curvature as constant temperature
kt_s = 1.5
s0 = entropy(full[0], kt_s)
kt_moved = brentq(lambda t: entropy(full[1], t) - s0, 1.3, 1.7,
                  xtol=1e-13, rtol=1e-14)
k_isentropic = 2 * (internal_energy(full[1], kt_moved)
                    - internal_energy(full[0], kt_s)) / (N_ATOM * STEP**2)
k_isothermal = 2 * (free_energy(full[1], kt_s)
                    - free_energy(full[0], kt_s)) / (N_ATOM * STEP**2)
assert abs(k_isentropic - k_isothermal) < 0.01

# Full Hessian of the cell, cold and at threshold, by finite differences
temps = (COLD, kt_c)
hs = 0.01


def energies(moves):
    disp = np.zeros(12)
    for index, amount in moves:
        disp[index] += amount
    data = levels(disp.reshape(4, 3), D0, SMALL)
    return np.array([free_energy(data, t) for t in temps])


base = energies([])
hess = np.zeros((2, 12, 12))
for p in range(12):
    hess[:, p, p] = (energies([(p, hs)]) + energies([(p, -hs)])
                     - 2 * base) / hs**2
    for q in range(p):
        value = sum(sp * sq * energies([(p, sp * hs), (q, sq * hs)])
                    for sp in (1, -1) for sq in (1, -1)) / (4 * hs**2)
        hess[:, p, q] = hess[:, q, p] = value
small = mode_data(SMALL)
u_mode = PATTERN.ravel()
for t, matrix in zip(temps, hess):
    residual = matrix @ u_mode - curvature(small, t) * u_mode
    assert abs(residual).max() < 0.02
eig_cold, eig_hot = np.linalg.eigvalsh(hess)
assert abs(eig_cold[:3]).max() < 0.02
assert abs(eig_cold[3:5] - curvature(small, COLD)).max() < 0.02
assert eig_cold[5] > eig_cold[4] + 1
assert eig_hot[5] > 0.5 * eig_cold[5]

# Average hopping energy of the excited electrons at threshold
occ_c = occupations(kt_c)[:, 8:]
hop_excited = (occ_c * hop_level[:, 8:]).sum() / occ_c.sum()
kt_over = 1.2 * kt_c
k_over = curvature(full, kt_over)
assert k_over < 0
growth_fs = 1e15 * np.sqrt(MASS_KG / (-k_over * const.e / 1e-20))

print(f"on-site energies s, p: {E_S}, {E_P} eV")
print(f"hoppings ss, sp, pp-sigma, pp-pi: {V_SS}, {V_SP}, {V_PPS}, {V_PPP} eV")
print(f"bond length {D0} angstrom, atomic mass {MASS_U} u")
print(f"hopping exponent {N_HOP:.0f}, repulsion exponent {M_REP:.0f}")
print(f"cold reference kT: {COLD} eV")
print(f"k mesh of the 4-atom cell: {MESH}")
print(f"band gap: {gap:.2f} eV")
print(f"repulsion per bond at rest: {REP:.3f} eV")
print(f"lowest hopping energy of a conduction level on the k mesh: "
      f"{hop_level[:, 8:].min():.2f} eV")
print("columns: kT (eV), excited (% of valence electrons), h (eV/bond),")
print("  K_ang, 4 tau/d, K total (eV/angstrom^2), frequency (THz, <0: imag.)")
for t, ka, kf in zip(scan, k_ang, k_full):
    print(f"{t:5.2f} {25 * excited_per_atom(t):7.2f} {hop_per_bond(t):8.3f} "
          f"{ka:7.3f} {4 * tension(t) / D0 + 0.0:7.3f} {kf:7.3f} "
          f"{frequency_thz(kf):7.2f}")
print(f"threshold kT of the acoustic mode at X: {kt_c:.3f} eV")
print(f"threshold electron temperature: {kt_c * const.e / const.k:.0f} K")
print(f"excited at threshold: {25 * excited_per_atom(kt_c):.2f} % "
      f"= {excited_per_atom(kt_c):.3f} electrons per atom")
print(f"hopping energy per bond at threshold: {hop_per_bond(kt_c):.3f} eV")
print(f"mean hopping energy of excited electrons: {hop_excited:.2f} eV")
print(f"bond tension at threshold: {tension(kt_c):.3f} eV/angstrom")
print(f"K_ang at threshold: {ang_c:.3f} eV/angstrom^2")
print(f"4 tau/d at threshold: {ten_c:.3f} eV/angstrom^2")
print(f"share of loss, angular weakening: {100 * share_ang:.1f} %")
print(f"share of loss, bond compression: {100 * share_ten:.1f} %")
print(f"kT 20 % above threshold: {kt_over:.3f} eV")
print(f"K there: {k_over:.3f} eV/angstrom^2, growth time {growth_fs:.0f} fs")
print(f"lowest other mode of the cell, cold: {frequency_thz(eig_cold[5]):.2f} "
      f"THz, at threshold: {frequency_thz(eig_hot[5]):.2f} THz")
print(f"A, B of the hot limit: {a_mix:.2f}, {b_mix:.2f} eV^2")
print(f"K_ang / fourth-moment law at kT = {kt_hot:.0f} eV: {hot_ratio:.4f}")
print(f"K at kT = {kt_s} eV, isothermal: {k_isothermal:.4f}, "
      f"isentropic: {k_isentropic:.4f} eV/angstrom^2")
print(f"largest error of tension formula: {worst_tension:.1e} eV/angstrom")
print(f"largest error of stiffness sum: {worst_sum:.1e} eV/angstrom^2")
print(f"k-mesh change of K: {mesh_error:.1e} eV/angstrom^2")
print("finished without a failed check")
```

Running it gives:

```
on-site energies s, p: -6.5, 0.0 eV
hoppings ss, sp, pp-sigma, pp-pi: -1.8, 2.0, 3.0, -0.9 eV
bond length 2.35 angstrom, atomic mass 28.1 u
hopping exponent 2, repulsion exponent 4
cold reference kT: 0.02 eV
k mesh of the 4-atom cell: (12, 12, 8)
band gap: 2.02 eV
repulsion per bond at rest: 4.157 eV
lowest hopping energy of a conduction level on the k mesh: 1.65 eV
columns: kT (eV), excited (% of valence electrons), h (eV/bond),
  K_ang, 4 tau/d, K total (eV/angstrom^2), frequency (THz, <0: imag.)
 0.02    0.00   -8.314   3.192   0.000   3.192    5.27
 0.50    0.37   -8.264   3.134  -0.072   3.062    5.16
 1.00    3.07   -7.874   2.592  -0.637   1.956    4.12
 1.50    7.24   -7.244   1.873  -1.550   0.323    1.68
 2.00   11.51   -6.575   1.305  -2.518  -1.212   -3.25
 2.50   15.39   -5.954   0.913  -3.418  -2.505   -4.67
 3.00   18.78   -5.402   0.650  -4.217  -3.567   -5.57
threshold kT of the acoustic mode at X: 1.600 eV
threshold electron temperature: 18564 K
excited at threshold: 8.10 % = 0.324 electrons per atom
hopping energy per bond at threshold: -7.109 eV
mean hopping energy of excited electrons: 3.92 eV
bond tension at threshold: -1.025 eV/angstrom
K_ang at threshold: 1.744 eV/angstrom^2
4 tau/d at threshold: -1.744 eV/angstrom^2
share of loss, angular weakening: 45.4 %
share of loss, bond compression: 54.6 %
kT 20 % above threshold: 1.920 eV
K there: -0.981 eV/angstrom^2, growth time 54 fs
lowest other mode of the cell, cold: 10.20 THz, at threshold: 7.71 THz
A, B of the hot limit: 9.60, 12.19 eV^2
K_ang / fourth-moment law at kT = 40 eV: 0.9949
K at kT = 1.5 eV, isothermal: 0.3232, isentropic: 0.3238 eV/angstrom^2
largest error of tension formula: 9.0e-05 eV/angstrom
largest error of stiffness sum: 1.6e-04 eV/angstrom^2
k-mesh change of K: 9.1e-05 eV/angstrom^2
finished without a failed check
```
